Interface overlap in type-II wells: limits and scaling

An electron layer and a hole layer that share an interface emit light through the overlap of two envelopes, each of which decays in the other's layer. When both layers are wide compared with the decay lengths, the overlap per interface is

O₀ = 2π² (LₑLₕ)^(−3/2) (1/κₑ + 1/κₕ)(1/κₑ² + 1/κₕ²).   (1)

Here Lₑ and Lₕ are the layer widths, and κₑ and κₕ are the decay constants. This section derives (1), its corrections and the opposite limits.

1. Model and dimensionless groups

The electron layer (InGaAs) occupies −Lₑ < z < 0 and the hole layer (GaAsSb) occupies 0 < z < Lₕ. The electron potential is zero in its own layer and Vₑ everywhere else. The hole energy, counted downwards from the valence edge, is zero in the hole layer and Vₕ everywhere else. The bands are flat, Coulomb attraction is left out, and each effective mass, mₑ or mₕ, has one value at all z. Envelopes are real and positive, and both carriers are in their lowest state at zero in-plane wavevector. InP is the substrate, and none of its properties enters this model.

For either carrier let p = √(2mV)/ħ, let q be the wavenumber inside the well, and let κ be the decay constant outside. Then p² = q² + κ², and matching value and slope gives q tan(qL/2) = κ. With θ = qL/2 between 0 and π/2,

q = p cos θ,  κ = p sin θ,  pL = 2θ/cos θ.   (2)

The norm of cos q(z − z₀), with z₀ the well centre, including both tails is L/2 + 1/κ. The normalised envelope therefore has the interface value s = (q/p)[2/(L + 2/κ)]^(1/2).

The overlap O = ∫ψₑψₕ dz is dimensionless. It can depend only on pₑLₑ, pₕLₕ and pₑ/pₕ. Equation (1) obeys this rule, since it is a cubed decay length divided by a cubed width.

2. The overlap in closed form

Let W = ψₑ′ψₕ − ψₑψₕ′. In the hole layer W′ = (κₑ² + qₕ²)ψₑψₕ, and in the electron layer W′ = −(κₕ² + qₑ²)ψₑψₕ. At the shared interface W = −(κₑ + κₕ)sₑsₕ. Integrating W′ over each layer and adding the two outer tails gives O = sₑsₕG, with

G = (κₑ + κₕ)[1/(κₑ² + qₕ²) + 1/(κₕ² + qₑ²)]
 + e^(−κₑLₕ)[1/(κₑ + κₕ) + (κₕ − κₑ)/(κₑ² + qₕ²)]
 + e^(−κₕLₑ)[1/(κₑ + κₕ) + (κₑ − κₕ)/(κₕ² + qₑ²)].   (3)

The first line belongs to the shared interface. The other two come from the far sides of the layers.

3. Wide layers

Let both widths grow at fixed pₑ and pₕ. The exponentials vanish, q tends to π/L, and s tends to (2/L)^(1/2) π/(κL). Equation (3) then reduces to (1).

The same result follows from a local picture. Near the interface each envelope is a straight line in its own layer and an exponential in the other. Both slopes have magnitude (2/L)^(1/2) π/L, and their product is 2π²(LₑLₕ)^(−3/2). The integral over the hole layer supplies (1/κₑ²)(1/κₑ + 1/κₕ), and the integral over the electron layer supplies (1/κₕ²)(1/κₑ + 1/κₕ).

For the leading correction, write the matching condition as qL = π − 2 arctan(q/κ). Expanding the arctangent gives q = π/(L + 2/κ), with a relative error of third order in 1/(κL). The differences between p and κ, and the terms qₕ²/κₑ² and qₑ²/κₕ², are of second order in the inverse widths. To first order each width is therefore replaced by L + 2/κ:

O₁ = 2π² [(Lₑ + 2/κₑ)(Lₕ + 2/κₕ)]^(−3/2) (1/κₑ + 1/κₕ)(1/κₑ² + 1/κₕ²)
 = O₀[1 − 3/(κₑLₑ) − 3/(κₕLₕ) + …].   (4)

Two kinds of crossover bound this regime. The effective width is twice the layer width at L = 2/κ. Separately, the hole envelope stops being straight over the electron's decay length when qₕ reaches κₑ. For a wide electron layer and pₑ < pₕ, equation (2) places this second crossover at Lₕ = (2/pₑ) arccos(pₑ/pₕ).

4. Unequal decay constants

Let r = κₑ/κₕ. The decay factor in (1) is (1 + r)(1 + r²)/κₑ³.

- For r ≪ 1 it becomes (1 + r)/κₑ³ to first order: the longer electron tail sets the overlap.
- For r ≫ 1 it becomes (1 + 1/r)/κₕ³, and the hole tail sets it.
- At the crossover r = 1 it equals 4/κ³.

In the wide limit r tends to pₑ/pₕ = [mₑVₑ/(mₕVₕ)]^(1/2). Multiplying both products mV by a common factor λ at fixed widths multiplies O₀² by λ⁻³ in this limit.

5. Narrow layers

Now let Lₑ → 0 at fixed Lₕ. Equation (2) gives κₑ → pₑ²Lₑ/2, and sₑ² → κₑ. The electron spreads far beyond the hole, so the overlap samples the area under the hole envelope,

Sₕ = ∫ψₕ dz = 2sₕpₕ²/(qₕ²κₕ).

Expanding the electron tail as 1 − κₑ|z| requires the integral ∫|z|ψₕ dz = SₕLₕ/2 + 2sₕ/κₕ². The result through the first correction is

O² = ½pₑ²LₑSₕ² {1 − pₑ²Lₑ[Lₕ/2 + qₕ²/(κₕpₕ²)] + …}.   (5)

The squared overlap thus rises linearly with Lₑ at small width and falls as Lₑ⁻³ at large width, so it has a maximum between. The large-width asymptote at fixed Lₕ is 2π²sₕ²G∞²/(pₑ²Lₑ³), where G∞ is (3) with κₑ = pₑ, qₑ = 0 and its last line dropped. The two leading asymptotes meet at

L× = (1/pₑ)(2πsₕG∞/Sₕ)^(1/2).   (6)

Exchanging the labels e and h gives the corresponding results for a narrow hole layer.

If both widths tend to zero at a fixed ratio, expansion of (3) gives

O² = 4κₑκₕ/(κₑ + κₕ)²,  κ = (p²L/2)(1 − p²L²/6 + …).   (7)

The second-order terms in sₑsₕ cancel those in G. The first width correction therefore enters through the decay constants alone. The limiting overlap is one when mₑVₑLₑ = mₕVₕLₕ.

6. Gain and radiative rate

By Fermi's golden rule, with a Bloch momentum matrix element common to both layers and in-plane wavevector conserved, the transition strength is proportional to O². Hold fixed the photon energy, the in-plane masses, the occupations, the linewidth and the optical intensity at the layers. The modal gain of one pair and its radiative rate per area then scale as O², hence as (LₑLₕ)⁻³ in the wide limit. A gain per volume, obtained by dividing by the thickness Lₑ + Lₕ, carries the further factor 1/(Lₑ + Lₕ).

7. The symmetric W structure

Place identical electron layers on both sides of one hole layer. For κₑLₕ ≫ 1 the normalised electron states are (ψ_left ± ψ_right)/√2. Each interface contributes an amplitude O/√2. The even state adds them to √2 O, and the odd state cancels them. The squared overlap is 2O² for the even state and zero for the odd state. Their sum equals that of two independent interfaces, so coherence moves the strength into the even state without increasing the total.

The hole layer is the tunnel barrier for the electrons. In the matching condition at its edges, κ is multiplied by tanh(κₑLₕ/2) for the even state and by coth(κₑLₕ/2) for the odd one. To first order in e^(−κₑLₕ) the wavenumbers shift in opposite directions, and the splitting is

Δ = (2ħ²κₑsₑ²/mₑ) e^(−κₑLₕ).   (8)

For nondegenerate electrons in these two subbands, the mean squared overlap per electron is 2O²/(1 + e^(−Δ/kBT)). It tends to O² for Δ ≪ kBT and to 2O² for Δ ≫ kBT. The crossover Δ = kBT lies at

Lₕ = (1/κₑ) ln[2ħ²κₑsₑ²/(mₑkBT)].   (9)

8. Numbers for an InGaAs/GaAsSb model

The assumed parameters are mₑ = 0.05 and mₕ = 0.4 free-electron masses, and Vₑ = 0.3 eV and Vₕ = 0.3 eV. The results below belong to this model. It has 1/pₑ = 1.59 nm, 1/pₕ = 0.563 nm and pₑ/pₕ = 0.354.

With κ replaced by its wide-layer value p, the effective width doubles at 3.19 nm for electrons and at 1.13 nm for holes. The straight-line crossover of section 3 lies at Lₕ = 3.86 nm.

For equal widths L = Lₑ = Lₕ the squared overlaps are:

L (nm) | leading O₀² | first-order widths O₁² | closed form O²
5 | 3.02 | 0.278 | 0.0579
10 | 0.0221 | 0.00658 | 0.00387
20 | 2.62 × 10⁻⁴ | 1.41 × 10⁻⁴ | 1.21 × 10⁻⁴
40 | 3.74 × 10⁻⁶ | 2.73 × 10⁻⁶ | 2.62 × 10⁻⁶

At 5 nm the leading form exceeds one, which the Cauchy–Schwarz inequality forbids for normalised envelopes. This width lies outside the regime of (1). Doubling both widths from 20 to 40 nm lowers O² by a factor 46.2, less than the limiting factor 2⁶. The mean exponent of L over this interval is −5.53, against −6 in the wide limit.

At fixed Lₕ = 5 nm the asymptotes for the electron width meet at L× = 2.24 nm. The maximum of the closed form lies at Lₑ = 0.874 nm, where O² = 0.355. Above that width, a thinner electron layer strengthens the overlap down to the maximum.

For a W structure with Lₑ = 5 nm at 300 K, equation (9) puts the thermal crossover at Lₕ = 3.07 nm. The full matching conditions at this width give Δ = 25.9 meV, compared with kBT = 25.9 meV.